# Why a bulk transistor saturates below its gate overdrive

**Question.** A long n-channel transistor on a p-type bulk has a gate voltage that exceeds threshold by $V_{ov}=V_{GS}-V_T$. One might expect the channel to pinch off at the drain when the drain voltage has used up this overdrive, at $V_{DS}=V_{ov}$. Why does the current saturate earlier, and how large is the reduction?

**Answer.**

## The mechanism

The gate holds two kinds of negative charge in the silicon: mobile electrons at the surface, and fixed ionized acceptors in the depletion layer below. Toward the drain the surface potential rises, so the depletion layer widens and contains more acceptors. The gate must balance this extra fixed charge, and that leaves less of its charge to be balanced by electrons. The electrons therefore run out before the channel voltage reaches the overdrive.

To make this quantitative, let $V(y)$ be the channel voltage relative to the source, rising from 0 at the source to $V_{DS}$ at the drain. The assumptions are:

- The bulk is uniformly doped with acceptor density $N_A$.
- The channel is long, so the vertical field can be found at each $y$ separately.
- The electrons form a thin sheet.
- Wherever the surface is inverted, its potential relative to the deep bulk is pinned at
$$\psi_s=\psi_0+V,\qquad \psi_0=2\phi_F+V_{SB},\qquad \phi_F=\frac{k_BT}{q}\ln\frac{N_A}{n_i}.$$

Here $V_{SB}$ is the source-to-bulk voltage and $n_i$ the intrinsic density.

In the depletion layer $0<x<x_d$ the charge density is $-qN_A$, so $\psi''=qN_A/\varepsilon_s$. Potential and field vanish at $x_d$, which gives $\psi=qN_A(x_d-x)^2/(2\varepsilon_s)$. Setting $x=0$ gives $x_d=\sqrt{2\varepsilon_s\psi_s/(qN_A)}$, and the magnitude of the depletion charge per area is
$$Q_d=qN_Ax_d=\sqrt{2q\varepsilon_sN_A\psi_s}=\gamma C_{ox}\sqrt{\psi_s},\qquad \gamma=\frac{\sqrt{2q\varepsilon_sN_A}}{C_{ox}}.$$

Let $|Q_i|$ be the magnitude of the electron charge per area. By Gauss's law the oxide drop is the total silicon charge divided by $C_{ox}$. With flat-band voltage $V_{FB}$,
$$V_{GS}+V_{SB}-V_{FB}=\psi_0+V+\gamma\sqrt{\psi_0+V}+\frac{|Q_i|}{C_{ox}}.$$

Threshold is the gate voltage at which $|Q_i|=0$ at the source, where $V=0$:
$$V_T+V_{SB}-V_{FB}=\psi_0+\gamma\sqrt{\psi_0}.$$

Subtracting the second equation from the first gives
$$\frac{|Q_i|}{C_{ox}}=V_{ov}-V-\gamma\left(\sqrt{\psi_0+V}-\sqrt{\psi_0}\right).\tag{1}$$

The term $-V$ is the loss of oxide drop caused by the rising surface potential. The last term is the growth of depletion charge.

## From charge to saturation

Take the current $I$ as positive into the drain. With constant mobility $\mu$ and channel width $W$, $I=\mu W|Q_i|\,dV/dy$. Since $I$ is the same at every $y$, integration over the channel length $L$ gives
$$I=\frac{\mu W}{L}\int_0^{V_{DS}}|Q_i(V)|\,dV,\qquad \frac{dI}{dV_{DS}}=\frac{\mu W}{L}|Q_i(V_{DS})|.$$

The current stops rising when the electron charge at the drain end reaches zero. Past this point equation (1) would give a negative electron charge, because the pinning assumption has failed there. The inverted channel then ends at $V_{sat}$, a short region next to the drain takes the excess voltage, and the current keeps its maximum value if the shortening of the channel is neglected.

Setting $|Q_i|=0$ in (1) gives
$$V_{ov}-V_{sat}=\gamma\left(\sqrt{\psi_0+V_{sat}}-\sqrt{\psi_0}\right)=\frac{Q_d(\text{drain end})-Q_d(\text{source})}{C_{ox}}.\tag{2}$$

In this model the reduction is the growth of depletion charge, expressed as a voltage. If $Q_d$ were frozen at its source value, the right side would vanish and $V_{sat}$ would equal $V_{ov}$.

Equation (2) can be solved in closed form. With $r=\sqrt{\psi_0+V_{sat}}$ it reads $r^2+\gamma r=V_{ov}+\psi_0+\gamma\sqrt{\psi_0}$, and the positive root is
$$r=-\frac{\gamma}{2}+\sqrt{\frac{\gamma^2}{4}+V_{ov}+\psi_0+\gamma\sqrt{\psi_0}},\qquad V_{sat}=r^2-\psi_0.\tag{3}$$

## The linearized body coefficient

For $V\ll\psi_0$, $\sqrt{\psi_0+V}\approx\sqrt{\psi_0}+V/(2\sqrt{\psi_0})$. Equation (1) becomes
$$\frac{|Q_i|}{C_{ox}}\approx V_{ov}-mV,\qquad m=1+\frac{\gamma}{2\sqrt{\psi_0}}.$$

The charge now vanishes at
$$V_{sat}\approx\frac{V_{ov}}{m},\qquad V_{ov}-V_{sat}\approx\frac{m-1}{m}V_{ov}.\tag{4}$$

The coefficient is a capacitance ratio. Differentiating $Q_d$ at the source gives $C_{dep}=dQ_d/d\psi_s=\gamma C_{ox}/(2\sqrt{\psi_0})$, which equals $\varepsilon_s/x_d$, so $m=1+C_{dep}/C_{ox}$. Each volt of channel voltage costs one volt of oxide drop and a further $C_{dep}/C_{ox}$ volts to balance new acceptors. The saturation current follows from
$$I_{sat}\approx\frac{\mu WC_{ox}}{L}\int_0^{V_{ov}/m}(V_{ov}-mV)\,dV=\frac{\mu WC_{ox}}{L}\frac{V_{ov}^2}{2m}.$$

The direction of the error can be found without expanding. Since $\sqrt{\psi_0+V}-\sqrt{\psi_0}=V/(\sqrt{\psi_0+V}+\sqrt{\psi_0})$, equation (2) is equivalent to
$$V_{sat}=\frac{V_{ov}}{1+\gamma/\left(\sqrt{\psi_0}+\sqrt{\psi_0+V_{sat}}\right)}.\tag{5}$$

The denominator is smaller than $m$, because $\sqrt{\psi_0+V_{sat}}>\sqrt{\psi_0}$. Hence $V_{ov}/m<V_{sat}<V_{ov}$: the linearized formula overstates the reduction. Inserting $V_{ov}/m$ for $V_{sat}$ on the right of (5) gives a better estimate, which still lies below $V_{sat}$ because the inserted value is too small.

For small overdrive the leading correction comes from the next term of the square root, $-V^2/(8\psi_0^{3/2})$. The pinch-off condition becomes $mV_{sat}-\gamma V_{sat}^2/(8\psi_0^{3/2})=V_{ov}$. Replacing $V_{sat}$ by $V_{ov}/m$ in the small term gives
$$V_{sat}\approx\frac{V_{ov}}{m}+\frac{\gamma V_{ov}^2}{8\psi_0^{3/2}m^3}.$$

The opposite limit behaves differently. Because $\sqrt{a+b}-\sqrt a\le\sqrt b$, equation (2) gives a reduction below $\gamma\sqrt{V_{ov}}$. As a fraction of the overdrive it is below $\gamma/\sqrt{V_{ov}}$, which tends to zero at large overdrive, whereas (4) predicts a constant fraction.

## The number

Take silicon with $N_A=10^{17}\ \mathrm{cm^{-3}}$, 10 nm of SiO$_2$, $W=L=10$ µm, $T=300$ K, $V_{SB}=0$ and $V_{ov}=1$ V. With a rough $n_i=10^{10}\ \mathrm{cm^{-3}}$, $\psi_0=2(0.02585\ \mathrm V)\ln10^7=0.833$ V. The oxide capacitance is 0.345 µF/cm², and $\gamma=0.528\ \mathrm{V^{1/2}}$. Then
$$m=1+\frac{0.528}{2\sqrt{0.833}}=1.289,\qquad \frac{V_{ov}}{m}=0.776\ \mathrm V.$$

Equation (3) gives $r=-0.264+\sqrt{0.070+1+0.833+0.482}=1.280\ \mathrm{V^{1/2}}$, hence $V_{sat}=0.806$ V. The reduction is 0.194 V, while the linearized formula gives 0.224 V, which is 16 % more. The improved estimate from (5) gives 0.805 V. The small-overdrive correction overshoots to 0.816 V; here $V_{sat}/\psi_0$ is close to one, so the expansion parameter is not small.

The depletion layer explains the 0.194 V directly. It widens from 104 nm at the source to 146 nm at the drain end, and its charge grows from 0.1663 to 0.2333 µC/cm². Dividing the difference by the oxide capacitance gives $0.0670/0.3453=0.194$ V.

With a rough mobility of 500 cm²/Vs the saturation current is 68.8 µA. The linearized formula gives 67.0 µA, and frozen depletion charge would give 86.3 µA, 25 % above the pinned model.

At $V_{ov}=3$ V, equation (3) gives 2.52 V and the linearized formula 2.33 V, so the error grows with overdrive. A reverse body bias of 1 V at the same 1 V overdrive lowers $m$ to 1.195 and raises $V_{sat}$ to 0.850 V, because the square root is flatter at larger $\psi_0$. Keeping that overdrive requires 0.233 V more on the gate, since $V_T$ rises.

## Does the pinned surface mislead?

The vertical Poisson equation can be solved with electrons and holes obeying Boltzmann statistics, without pinning. At the same gate voltage the source surface potential is then 0.139 V above the pinned value, and the source charge $|Q_i|/C_{ox}$ is 0.838 V instead of 1 V.

Gauss's law, applied at the source and far into saturation, says that this 0.838 V equals the surface-potential drop along the channel plus the depletion growth. The computed parts are 0.672 V and 0.167 V. The ratio of source charge to potential drop is 1.248, close to the pinned model's $V_{ov}/V_{sat}=1.241$. With the doping lowered to $10^{14}\ \mathrm{cm^{-3}}$, and the oxide and nominal overdrive unchanged, the ratio falls to 1.011. The shortfall nearly disappears when there is almost no depletion charge to grow.

Without pinning, the electron charge at the drain end fades out instead of reaching zero at a definite voltage, so there is no sharp saturation point. The two models can still be compared by the drain voltage at which the current reaches 95 % of its saturated value: 0.587 V without pinning and 0.625 V with it.

## Beside a real transistor

These parameters are roughly those of older bulk technology with supplies of a few volts, but the 10 µm channel is far longer than the shortest ones made then. One assumption that weakens as the channel is shortened is constant mobility. Suppose the carrier speed is $v=\mu E/(1+\mu E/v_m)$ with $E=dV/dy$. Then $I(1+\mu E/v_m)=\mu W|Q_i|E$, and integrating along the channel divides the earlier current by $1+\mu V_{DS}/(v_mL)$. With a rough $v_m=10^7$ cm/s the maximum moves from 0.806 to 0.790 V. The added term varies as $1/L$: at 0.5 µm it would be comparable to one, and $V_{ov}/m$ would no longer set the saturation voltage.

The other effects estimated here change the saturation voltage less, all at fixed overdrive:

- **Quantum confinement** puts the lowest level of a triangular well at the source field (0.33 MV/cm) 0.083 eV above the band edge, with its electrons 1.7 nm deep (0.56 nm of oxide). The extra surface potential needed for a given sheet density is smaller than this level: it is $k_BT/q$ times the logarithm of the ratio of classical to quantized sheet density, about 0.05 V at this field when all levels of both valley sets are summed, and the mean depth is then about 2.2 nm. The depth adds a drop proportional to $|Q_i|$, which vanishes at threshold and at pinch-off, so it does not enter (2). A constant rise of $\psi_0$ by 0.05 V raises $V_{sat}$ to about 0.810 V. A shift that follows the depletion field, 0.03 V at the source threshold and 0.04 V at pinch-off, lowers it to about 0.798 V. The change is below 0.01 V either way. The 0.803 V labelled "upper estimate" in the numerical output uses the bare level and adds the depth to the oxide inside $\gamma$; it is neither a bound nor a consistent estimate.
- **Degeneracy** shifts the surface potential by about 7 mV at a given surface electron density, and by less at a given gate voltage.
- **Operation at 400 K** lowers the saturation voltage by about 0.01 V.
- **The oxide field** is modest. It is 1.5 MV/cm, against a breakdown field of roughly 10 MV/cm, and the estimated tunnelling transmission is about $10^{-43}$.

Many real devices also have doping that varies with depth, whose effect is not sized here. The square-root law for $Q_d$ then fails. The charge balance in (2) still holds for a pinned surface, and $m=1+C_{dep}/C_{ox}$ remains its slope at the source, with $C_{dep}=\varepsilon_s/x_d$ taken from the actual profile. Doping that varies along the channel, such as a halo implant, also changes $\psi_0$ between source and drain, and (2) then needs that difference as a further term. The remaining values are in the numerical output.

## Calculated quantities

```
T = 300 K, kT/q = 0.02585 V, overdrive = 1.00 V
N_A = 1.0e+17 cm^-3, n_i = 1.0e+10 cm^-3 (rough)
relative permittivity: Si 11.7, SiO2 3.9
t_ox = 10.0 nm, W = 10 um, L = 10 um
mobility = 500 cm2/Vs, velocity limit = 1.0e+07 cm/s (rough)
C_ox = 0.3453 uF/cm2, C_dep = 0.0998 uF/cm2
gamma = 0.5276 V^0.5, psi0 = 0.8334 V, m = 1.2890
V_sat from current maximum = 0.8061 V
V_sat closed form = 0.8061 V
V_sat tangent V_ov/m = 0.7758 V
V_sat with second-order term = 0.8163 V
V_sat one-step secant = 0.8052 V
reduction: exact 0.1939 V, tangent 0.2242 V
exact ratio V_ov/V_sat = 1.2406
depletion width: source 103.8 nm, drain 145.6 nm
depletion charge: source 0.1663, drain 0.2333 uC/cm2
depletion growth / C_ox = 0.1939 V
I_sat: exact 68.83, tangent 66.97, frozen Q_d 86.33 uA
overdrive 0.5 V: tangent 0.3879 V, exact 0.3965 V
overdrive 2.0 V: tangent 1.5516 V, exact 1.6502 V
overdrive 3.0 V: tangent 2.3274 V, exact 2.5160 V
V_SB = 1 V, same overdrive: m = 1.1948, V_sat = 0.8501 V
V_T rise for V_SB = 1 V: 0.2328 V
Poisson source surface potential = 0.9721 V
Poisson excess over pinned value = 0.1387 V
Poisson source Q_i/C_ox = 0.8384 V
Poisson saturated surface-potential drop = 0.6718 V
Poisson Q_d growth / C_ox = 0.1666 V
Poisson source dQ_d/dV / C_ox = 0.2763, m-1 = 0.2890
Poisson charge/drop ratio = 1.2480
same ratio at N_A = 1.0e+14 cm^-3: 1.0107
95% current voltage: pinned 0.6246 V, Poisson 0.5874 V
V_sat with velocity saturation = 0.7902 V
normal mass = 0.92 m_e, well field = 0.327 MV/cm
confinement level = 0.0828 eV, centroid = 1.69 nm
added oxide equivalent = 0.56 nm
V_sat with confinement (upper estimate) = 0.8028 V
surface electrons = 2.14e+19 cm^-3, N_c = 2.8e+19 cm^-3 (rough)
degeneracy potential shift = 7.0 mV
T = 400 K: psi0 = 0.7081 V, V_sat = 0.7967 V
band gap used = 1.12 eV (rough)
oxide drop = 1.4817 V, field = 1.482 MV/cm
oxide barrier = 3.1 eV, mass = 0.4 m_e (rough)
log10 oxide transmission = -43.0
drain junction peak field = 0.235 MV/cm
drain depletion width / L = 0.0146
```
